\section*{Why does the charge noise of a saturated photodiode not depend on the light level?}

I am modelling a submicron pinned-photodiode pixel with a storage capacitance of 0.5 fF at 300 K. During a long exposure the well fills up, and from then on the excess electrons leave thermionically over a barrier into a drain. I was told that the stored electron number then has variance $kTC/q^2$, whatever the photocurrent. But photoelectrons arrive as a Poisson stream and leave as another one, and brighter light makes both streams noisier. Why doesn't the variance grow? And does the result survive if the exponential overflow law is not linearised?

\section*{Answer}

Brighter light makes both streams noisier, but it also stiffens the restoring force by the same factor. The two effects cancel in the variance. A Langevin calculation shows the cancellation, and a count of the stationary probabilities gives the same variance without linearising.

\subsection*{The model}

Let $N$ be the number of stored electrons, $q>0$ the elementary charge and $G$ the mean photogeneration rate in electrons per unit time. One more stored electron raises the energy of the stored electrons by $q^2/C$ relative to the barrier top. Here $C$ is the differential capacitance, taken as constant. Ideality one means that this whole shift lowers the emission barrier. Thermionic emission is proportional to $\exp(-\mathrm{barrier}/kT)$, with a prefactor taken as constant, so the overflow rate is
\begin{equation}
R(N)=G_0\,\exp\!\left(\frac{N-N_0}{\nu}\right),\qquad \nu=\frac{kTC}{q^2}.
\label{eq:rate}
\end{equation}
The pair $(N_0,G_0)$ is a reference point on the overflow curve: with $N_0$ electrons stored, $G_0$ electrons leave per unit time. Electrons that reach the drain do not return.

The balance point $\bar N$ is where $R(\bar N)=G$:
\begin{equation}
\bar N=N_0+\nu\ln\frac{G}{G_0}.
\label{eq:balance}
\end{equation}

\subsection*{Derivation 1: linearised Langevin equation}

Write $N=\bar N+\delta N$. To first order in $\delta N$, the overflow rate is $G+\lambda\,\delta N$, where
\begin{equation}
\lambda=R'(\bar N)=\frac{R(\bar N)}{\nu}=\frac{G}{\nu}.
\label{eq:lambda}
\end{equation}
The fluctuation therefore obeys
\begin{equation}
\frac{d\,\delta N}{dt}=-\lambda\,\delta N+\xi_g(t)-\xi_r(t),
\end{equation}
where $\xi_g$ and $\xi_r$ are the zero-mean noises of generation and overflow.

A Poisson stream of rate $r$ has count variance $r\,\Delta t$ in an interval $\Delta t$, and its counts in disjoint intervals are independent. Its noise thus has correlation $r\,\delta(t-t')$. Both streams have rate $G$ at the balance point. They are independent at this order, so their intensities add, and the minus sign in front of $\xi_r$ does not matter:
\begin{equation}
\langle\xi(t)\,\xi(t')\rangle=2G\,\delta(t-t'),\qquad \xi=\xi_g-\xi_r .
\end{equation}

Long after the well has filled, the initial condition has decayed and
\begin{equation}
\delta N(t)=\int_{0}^{\infty}e^{-\lambda u}\,\xi(t-u)\,du .
\end{equation}
Squaring and averaging, the delta function removes one of the two integrals:
\begin{equation}
\langle\delta N^2\rangle=2G\int_0^\infty e^{-2\lambda u}\,du=\frac{G}{\lambda}=\nu=\frac{kTC}{q^2}.
\label{eq:result}
\end{equation}
The noise intensity $2G$ and the restoring rate $\lambda=G/\nu$ are both proportional to the light, so $G$ drops out. In terms of charge, the variance is $q^2\nu=kTC$.

Photon shot noise is still present. With the intensity $G$ of generation alone in place of $2G$, the integral gives $\nu/2$. Photogeneration supplies half of the variance and overflow the other half.

\subsection*{Derivation 2: stationary probabilities of the electron number}

Now keep $N$ an integer and keep the full exponential. The number steps up by one at rate $G$ and down by one at rate $R(N)$, for $N\ge1$. Let $P(N)$ be the stationary probability.

In a stationary state the net probability flow is the same across every link between neighbouring numbers. No flow enters below $N=0$, so it is zero across each link:
\begin{equation}
G\,P(N-1)=R(N)\,P(N).
\label{eq:flux}
\end{equation}
Inserting the overflow law gives
\begin{equation}
\frac{P(N)}{P(N-1)}=\frac{G}{G_0}\,e^{-(N-N_0)/\nu}
=\exp\!\left(-\frac{N-m-\frac12}{\nu}\right),\qquad m=\bar N-\frac12 .
\label{eq:ratio}
\end{equation}
Because $(N-m)^2-(N-1-m)^2=2\left(N-m-\frac12\right)$, this recursion is solved by
\begin{equation}
P(N)=\frac1Z\,\exp\!\left(-\frac{(N-m)^2}{2\nu}\right),\qquad N=0,1,2,\dots
\label{eq:gauss}
\end{equation}
with $Z$ the normalising sum. This is a Gaussian sampled at the integers. The light level enters through its centre $m$, while the width parameter $\nu$ does not contain $G$.

It remains to find the variance of the sampled Gaussian. In the numerical example below, $N=0$ lies 334 standard deviations below the centre, so I extend the sums to all integers. Poisson's summation formula then gives
\begin{equation}
\sum_{N}e^{-(N-m)^2/2\nu}=\sqrt{2\pi\nu}\,\sum_{k}e^{-2\pi^2\nu k^2}\cos(2\pi km),
\end{equation}
\begin{equation}
\sum_{N}(N-m)^2e^{-(N-m)^2/2\nu}=\sqrt{2\pi\nu}\,\sum_{k}\left(\nu-4\pi^2\nu^2k^2\right)e^{-2\pi^2\nu k^2}\cos(2\pi km),
\end{equation}
with $k$ running over all integers. The terms with $k\neq0$ carry at least the factor $e^{-2\pi^2\nu}$, and for this pixel $2\pi^2\nu$ is 1590. The same factor suppresses the first moment about $m$. Dropping these terms leaves $k=0$, so the mean is $m$ and the variance is the ratio of the two sums:
\begin{equation}
\langle(N-m)^2\rangle=\nu=\frac{kTC}{q^2}.
\end{equation}

The mean lies half an electron below the balance point because the exponential is convex. Averaged over a Gaussian of variance $\nu$, the factor $e^{(N-m)/\nu}$ equals $e^{1/(2\nu)}$. The centre must drop by $\frac12$ to keep the mean overflow rate equal to $G$.

\subsection*{Numbers for your pixel}

With 0.5 fF at 300 K, the variance is $\nu=$ 80.7, or 8.98 electrons rms. For the rest I assume a reference point of $N_0=$ 3000 electrons at $G_0=$ 100 electrons per millisecond.

\begin{itemize}
\item At $G=G_0$ the balance point is $N_0$, and fluctuations relax in a time $1/\lambda=$ 0.807 ms.
\item At an assumed brighter level of 1000 electrons per millisecond, the balance point rises by 186 electrons and the relaxation time falls to 0.0807 ms. The variance stays at $\nu$.
\item A well that starts empty and collects a mean of $N_0$ photoelectrons without overflow has Poisson variance $N_0$, hence 54.8 electrons rms. At saturation, the same mean charge fluctuates by 8.98 electrons rms. This is the collapse of the shot noise.
\end{itemize}

The quieter charge does not measure the light better. From the balance condition, $d\bar N/d\ln G=\nu$, so one reading of the saturated well fixes $\ln G$ to within $\sqrt\nu/\nu=1/\sqrt\nu$, which is 0.111. The Poisson count without overflow fixes it to within $1/\sqrt{N_0}$, which is 0.0183. The signal has been compressed more strongly than the noise.

\subsection*{What each route assumes}

\textbf{Both routes} take a steady Poisson photogeneration, a constant temperature, a constant $C$ over the numbers visited, ideality one, and no return from the drain. The overflow rate depends on the present $N$ alone. The exposure continues until the distribution is stationary.

\textbf{The Langevin route} also assumes that fluctuations are small enough to linearise $R(N)$. The expansion parameter is $\delta N/\nu$, whose rms value is $1/\sqrt\nu$. The route also fixes the overflow noise at its balance-point intensity. In return, it needs the logarithmic slope $d\ln R/dN=1/\nu$ at the balance point and not the exponential law far from it.

\textbf{The probability route} does not linearise. It assumes that electrons enter and leave one at a time, and that the exponential law holds over the whole range of $N$ that carries appreciable probability. Its last step needs $e^{-2\pi^2\nu}$ to be small and the centre to lie many standard deviations above the empty well. In return, it gives the full distribution as well as the variance.